# Order of the silicon subbands in triangular wells and thin films: test program

```python
"""Subband order on (001) silicon.
Claim: with r = m_l/m_t, the lowest fourfold subband E1' (mass m_t along z)
lies below the second twofold subband E2 (mass m_l along z) in a triangular
well if r < (a2/a1)^3, and above it in a hard-wall film if r > 4.
-a1, -a2: first zeros of the Airy function Ai. gap = E1' - E2.
Internal units: eV, nm, V/nm; masses in free-electron masses."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, airy

C = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18      # hbar^2/(2 m_e), eV nm^2
ML, MT = 0.916, 0.19                            # rough silicon masses
FIELD, FILM, TEMP = 0.05, 10.0, 300.0           # V/nm, nm, K
V_OX, M_OX = 3.1, 0.5                           # rough oxide barrier and mass
ALPHA = 0.5                                     # direction-averaged nonparabolicity, 1/eV
DOPING, SHEET = 1e-3, 5e-3                      # nm^-3, nm^-2
EPS_R, MOBILITY = 11.7, 0.05                    # relative permittivity, m^2/Vs
WIDE = 20.0                                     # box holding triangular well
r = ML / MT
kT = sc.k * TEMP / sc.e
a1, a2 = -ai_zeros(2)[0]


def levels(mass, width, potential, left=False, right=False, cells=2000):
    """Two lowest levels by finite differences; optional oxide on each side."""
    h = width / cells
    pad = int(round(1.5 / h))
    j = np.arange(-pad if left else 0, cells + (pad if right else 0) + 1)
    middle = j[:-1] + 0.5
    link_mass = np.where((middle > 0) & (middle < cells), mass, M_OX)
    v = potential(np.clip(j * h, 0, width))
    v = v + V_OX * ((j < 0) | (j > cells))
    v = v + 0.5 * V_OX * ((j == 0) | (j == cells))
    hop = C / link_mass / h**2
    return eigh_tridiagonal(hop[:-1] + hop[1:] + v[1:-1], -hop[1:-1],
                            eigvals_only=True, select='i', select_range=(0, 1))


def gap_of(width, potential, left=False, right=False, light=MT):
    return (levels(light, width, potential, left, right)[0]
            - levels(ML, width, potential, left, right)[1])


def slope(z):
    return FIELD * z


def flat(z):
    return 0.0 * z


def tri(a, mass):
    return a * (C * FIELD**2 / mass)**(1 / 3)


def box(n, mass, width=FILM):
    return C * (n * np.pi / width)**2 / mass


# Level formulas against diagonalization
t1, t2, t1p = tri(a1, ML), tri(a2, ML), tri(a1, MT)
b1, b2, b1p = box(1, ML), box(2, ML), box(1, MT)
grid_t = levels(ML, WIDE, slope)
grid_tp = levels(MT, WIDE, slope)
grid_b = levels(ML, FILM, flat)
grid_bp = levels(MT, FILM, flat)
assert np.allclose(grid_t, [t1, t2], rtol=2e-4)
assert np.allclose(grid_tp[0], t1p, rtol=2e-4)
assert np.allclose(grid_b, [b1, b2], rtol=2e-4)
assert np.allclose(grid_bp[0], b1p, rtol=2e-4)
gap_t, gap_b = t1p - t2, b1p - b2
assert grid_tp[0] < grid_t[1] and grid_bp[0] > grid_b[1]
ratio_t, ratio_b = (a1 / a2) * r**(1 / 3), r / 4
assert abs(grid_tp[0] / grid_t[1] - ratio_t) < 5e-4
assert abs(grid_bp[0] / grid_b[1] - ratio_b) < 5e-4

# The order flips at the predicted mass ratios
r_tri = (a2 / a1)**3
for width, pot, limit in ((WIDE, slope, r_tri), (FILM, flat, 4.0)):
    assert gap_of(width, pot, light=ML / (0.99 * limit)) < 0
    assert gap_of(width, pot, light=ML / (1.01 * limit)) > 0

# Classical phase counts N = (1/pi hbar) integral p dz, from grid energies
count = [2 / (3 * np.pi) * a**1.5 for a in (a1, a2)]
for energy, expected in zip(grid_t, count):
    phase = quad(lambda z: np.sqrt(max(ML * (energy - FIELD * z) / C, 0)),
                 0, energy / FIELD)[0] / np.pi
    assert abs(phase - expected) < 1e-3
light_t, light_b = count[1] / np.sqrt(r), 2 / np.sqrt(r)
phase_light = quad(lambda z: np.sqrt(max(MT * (grid_t[1] - FIELD * z) / C, 0)),
                   0, grid_t[1] / FIELD)[0] / np.pi
assert abs(phase_light - light_t) < 1e-3
assert light_t > count[0] and light_b < 1


# A field across the film turns one order into the other
def tilted_gap(field, width=FILM, oxide=False):
    return gap_of(width, lambda z: field * z, oxide, oxide)


scan = np.sign([tilted_gap(f) for f in np.linspace(0, FIELD, 21)])
assert np.count_nonzero(np.diff(scan)) == 1
cross = brentq(tilted_gap, 0, FIELD, xtol=1e-8)
cross_half = brentq(lambda f: tilted_gap(f, FILM / 2), 0, 8 * FIELD, xtol=1e-8)
assert abs(cross_half / cross - 8) < 0.02

# Finite oxide barrier: wall displacement d = m_ox/(m kappa)
kappa = np.sqrt(M_OX * V_OX / C)
d_l, d_t = M_OX / (ML * kappa), M_OX / (MT * kappa)
ox_t = levels(ML, WIDE, slope, left=True)
ox_tp = levels(MT, WIDE, slope, left=True)
# first-order formula: next terms are several percent of the shift
assert abs((grid_t[1] - ox_t[1]) / (FIELD * d_l) - 1) < 0.1
assert abs((grid_tp[0] - ox_tp[0]) / (FIELD * d_t) - 1) < 0.1
ox_b = levels(ML, FILM, flat, True, True)
ox_bp = levels(MT, FILM, flat, True, True)
assert abs(ox_b[1] / box(2, ML, FILM + 2 * d_l) - 1) < 0.01
assert abs(ox_bp[0] / box(1, MT, FILM + 2 * d_t) - 1) < 0.01
gap_t_ox, gap_b_ox = ox_tp[0] - ox_t[1], ox_bp[0] - ox_b[1]
assert gap_t_ox < gap_t and 0 < gap_b_ox < gap_b
thin = brentq(lambda w: gap_of(w, flat, True, True), 4, 10, xtol=1e-4)
s = np.sqrt(r / 4)
thin_formula = 2 * (d_t - s * d_l) / (s - 1)
assert abs(thin / thin_formula - 1) < 0.05   # first order in d
cross_ox = brentq(lambda f: tilted_gap(f, oxide=True), 0, FIELD, xtol=1e-8)

# Nonparabolicity: first order -alpha <(E-V)^2> for the light-mass level
norm = quad(lambda x: airy(x)[0]**2, -a1, 12)[0]
square = quad(lambda x: x**2 * airy(x)[0]**2, -a1, 12)[0] / norm
assert abs(square - a1**2 / 5) < 1e-6
np_t, np_b = -ALPHA * t1p**2 / 5, -ALPHA * b1p**2

# Electrostatics with a fixed ground-state charge profile
e_over_eps = sc.e / (EPS_R * sc.epsilon_0) * 1e9       # V nm
z = np.linspace(0, WIDE, 8001)
length = (C / (ML * FIELD))**(1 / 3)
cum = cumulative_trapezoid(airy(z / length - a1)[0]**2, z, initial=0)
local = FIELD - e_over_eps * (DOPING * z + SHEET * cum / cum[-1])
assert local.min() > 0
bent = cumulative_trapezoid(local, z, initial=0)
gap_t_q = gap_of(WIDE, lambda x: np.interp(x, z, bent))
assert gap_t_q < 0
y = np.linspace(0, FILM, 8001)
cum_b = cumulative_trapezoid(np.sin(np.pi * y / FILM)**2, y, initial=0)
hump = cumulative_trapezoid(e_over_eps * SHEET * (0.5 - cum_b / cum_b[-1]),
                            y, initial=0)
gap_b_q = gap_of(FILM, lambda x: np.interp(x, y, hump))
assert gap_b_q > gap_b

# Boltzmann populations: direct sum over in-plane wavevectors
k = np.linspace(-7, 7, 801)


def thermal_sum(ma, mb):
    return (np.exp(-C * k**2 / (ma * kT)).sum()
            * np.exp(-C * k**2 / (mb * kT)).sum())


weight = 2 * np.sqrt(r)
assert abs(4 * thermal_sum(ML, MT) / (2 * thermal_sum(MT, MT)) / weight - 1) < 1e-6
pop_t, pop_b = weight * np.exp(-gap_t / kT), weight * np.exp(-gap_b / kT)
broad = sc.hbar / (MOBILITY * MT * sc.m_e)              # hbar/tau in eV


def show(label, value, unit='', digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Longitudinal mass m_l", ML, "m_e", 3)
show("Transverse mass m_t", MT, "m_e", 3)
show("Mass ratio r", r, digits=3)
show("Square root of r", np.sqrt(r), digits=3)
show("Cube root of r", r**(1 / 3), digits=4)
show("Airy a1", a1, digits=4)
show("Airy a2", a2, digits=4)
show("Upper limit of r, triangular well", r_tri, digits=3)
show("Lower limit of r, film", 4 * b1 / b2 * 4, digits=3)
show("E1'/E2 triangular well", ratio_t, digits=4)
show("E1'/E2 film", ratio_b, digits=4)
show("Phase count N1 triangular", count[0], digits=4)
show("Phase count N2 triangular", count[1], digits=4)
show("Light-mass count at E2, triangular", light_t, digits=4)
show("Light-mass count at E2, film", light_b, digits=4)
show("Surface field", FIELD * 10, "MV/cm")
show("Triangular E1", t1 * 1e3, "meV")
show("Triangular E2", t2 * 1e3, "meV")
show("Triangular E1'", t1p * 1e3, "meV")
show("Triangular gap E1'-E2", gap_t * 1e3, "meV")
show("Film thickness", FILM, "nm", 1)
show("Film E1", b1 * 1e3, "meV")
show("Film E2", b2 * 1e3, "meV")
show("Film E1'", b1p * 1e3, "meV")
show("Film gap E1'-E2", gap_b * 1e3, "meV")
show("Crossing field in film, hard walls", cross * 10, "MV/cm", 4)
show("Crossing field in film, oxide walls", cross_ox * 10, "MV/cm", 4)
show("Crossing field, half thickness, hard walls", cross_half * 10, "MV/cm", 4)
show("Oxide barrier (rough)", V_OX, "eV", 1)
show("Oxide mass (rough)", M_OX, "m_e", 1)
show("Decay constant kappa in oxide", kappa, "1/nm")
show("Wall displacement d, mass m_l", d_l, "nm", 3)
show("Wall displacement d, mass m_t", d_t, "nm", 3)
show("Triangular gap with oxide barrier", gap_t_ox * 1e3, "meV")
show("Film gap with oxide barriers", gap_b_ox * 1e3, "meV")
show("Film thickness where oxide reverses order", thin, "nm")
show("Same thickness from displacement formula", thin_formula, "nm")
show("Nonparabolicity alpha (direction average)", ALPHA, "1/eV", 1)
show("Nonparabolic shift of triangular E1'", np_t * 1e3, "meV")
show("Nonparabolic shift of film E1'", np_b * 1e3, "meV")
print(f"Acceptor density (rough): {DOPING * 1e21:.1e} cm^-3")
print(f"Electron sheet density (rough): {SHEET * 1e14:.1e} cm^-2")
show("Relative permittivity of silicon (rough)", EPS_R, digits=1)
show("Triangular gap with charge, hard wall", gap_t_q * 1e3, "meV")
show("Film gap with electron charge, hard walls", gap_b_q * 1e3, "meV")
show("Temperature", TEMP, "K", 0)
show("Thermal energy kT", kT * 1e3, "meV")
show("Mobility (rough)", MOBILITY * 1e4, "cm2/Vs", 0)
show("Collision broadening hbar/tau", broad * 1e3, "meV", 1)
show("Population weight 2 sqrt(r)", weight)
show("Population E1' over E2, triangular", pop_t)
show("Population E1' over E2, film", pop_b)
print("all good")
```

Printed output:

```
Longitudinal mass m_l: 0.916 m_e
Transverse mass m_t: 0.190 m_e
Mass ratio r: 4.821
Square root of r: 2.196
Cube root of r: 1.6893
Airy a1: 2.3381
Airy a2: 4.0879
Upper limit of r, triangular well: 5.345
Lower limit of r, film: 4.000
E1'/E2 triangular well: 0.9662
E1'/E2 film: 1.2053
Phase count N1 triangular: 0.7587
Phase count N2 triangular: 1.7539
Light-mass count at E2, triangular: 0.7988
Light-mass count at E2, film: 0.9109
Surface field: 0.50 MV/cm
Triangular E1: 109.95 meV
Triangular E2: 192.23 meV
Triangular E1': 185.74 meV
Triangular gap E1'-E2: -6.49 meV
Film thickness: 10.0 nm
Film E1: 4.11 meV
Film E2: 16.42 meV
Film E1': 19.79 meV
Film gap E1'-E2: 3.37 meV
Crossing field in film, hard walls: 0.0710 MV/cm
Crossing field in film, oxide walls: 0.0273 MV/cm
Crossing field, half thickness, hard walls: 0.5677 MV/cm
Oxide barrier (rough): 3.1 eV
Oxide mass (rough): 0.5 m_e
Decay constant kappa in oxide: 6.38 1/nm
Wall displacement d, mass m_l: 0.086 nm
Wall displacement d, mass m_t: 0.413 nm
Triangular gap with oxide barrier: -22.33 meV
Film gap with oxide barriers: 1.02 meV
Film thickness where oxide reverses order: 6.47 nm
Same thickness from displacement formula: 6.51 nm
Nonparabolicity alpha (direction average): 0.5 1/eV
Nonparabolic shift of triangular E1': -3.45 meV
Nonparabolic shift of film E1': -0.20 meV
Acceptor density (rough): 1.0e+18 cm^-3
Electron sheet density (rough): 5.0e+11 cm^-2
Relative permittivity of silicon (rough): 11.7
Triangular gap with charge, hard wall: -5.00 meV
Film gap with electron charge, hard walls: 5.93 meV
Temperature: 300 K
Thermal energy kT: 25.85 meV
Mobility (rough): 500 cm2/Vs
Collision broadening hbar/tau: 12.2 meV
Population weight 2 sqrt(r): 4.39
Population E1' over E2, triangular: 5.65
Population E1' over E2, film: 3.85
all good
```
